# Why the phonon mass enhancement cancels from a metal's dc resistivity

A pure metal wire is cooled to 2 K and kept in its normal state by a small magnetic field. Few phonons are left to scatter from, and the resistivity is set by impurities. The electrons still carry a cloud of virtual phonons, however, and near the Fermi surface they move more slowly than the band structure alone would give, by a factor $1+\lambda$. In a strongly coupled metal $\lambda$ can be about 1.5. Does the wire then resist 2.5 times as much?

The argument for yes is short. The Drude formula reads

$$\rho=\frac{m}{n\tau},$$

with $n$ the electron density and $\tau$ the impurity lifetime. Replace $m$ by $m^*=(1+\lambda)m$, and $\rho$ grows by $1+\lambda$. Algebra here is in atomic units, $\hbar=e=m_e=1$, with temperature measured as an energy. The flaw is that $m$ has been dressed while $\tau$ has not. A model that can be solved by hand shows what the dressing does to $\tau$.

## A counter-example: slow electrons, unchanged resistivity

Take a band with energy $\varepsilon_k$ measured from the Fermi level, and couple each band state to two local levels at energies $\pm E_0$ with amplitude $V$. These levels stand in for the phonon cloud: they mix with an electron without carrying current themselves. Let $c,a,b$ be the amplitudes on the band state and on the upper and lower levels. The eigenvalue equations are

$$(E-\varepsilon_k)c=V(a+b),\qquad (E-E_0)a=Vc,\qquad (E+E_0)b=Vc .$$

Solving the last two for $a$ and $b$ and inserting them in the first gives

$$E-\varepsilon_k=\Sigma(E),\qquad \Sigma(E)=\frac{V^2}{E-E_0}+\frac{V^2}{E+E_0}=\frac{2V^2E}{E^2-E_0^2}.$$

For $|E|\ll E_0$ this is $\Sigma\simeq-\lambda E$ with $\lambda=2V^2/E_0^2$. Hence

$$E=\frac{\varepsilon_k}{1+\lambda},\qquad v^*=\frac{v}{1+\lambda}.$$

At $E=0$ the local amplitudes are $a=-Vc/E_0$ and $b=Vc/E_0$. Normalization, $|c|^2(1+2V^2/E_0^2)=1$, fixes the band weight of the dressed state:

$$Z=|c|^2=\frac{1}{1+\lambda}.$$

Now add impurities of density $n_i$ with a contact potential of strength $U$ acting on the band orbital. The matrix element between two dressed states contains one band amplitude from each, so its square is $U^2Z_kZ_{k'}$. The density of final states is an integral over the Fermi surface, with area element $dS'$, weighted by $1/v^*_{k'}$, because slower states lie closer together in energy. The golden rule gives

$$\frac1{\tau^*_k}=2\pi n_iU^2Z_k\int\frac{dS'}{(2\pi)^3}\frac{Z_{k'}}{v^*_{k'}} .$$

Since $Z_{k'}/v^*_{k'}=1/v_{k'}$, the integral is the bare density of states per spin, $N_1$. With $1/\tau=2\pi n_iU^2N_1$, the rate without dressing,

$$\frac1{\tau^*_k}=\frac{Z_k}{\tau},\qquad \tau^*_k=(1+\lambda_k)\tau .$$

The dressed electron is slower, but it also lives longer, because less of it sits on the orbital that feels the impurity.

For the current, apply a field $\mathcal E$ along $z$. An electron of charge $-1$ has $\dot k_z=-\mathcal E$, so the steady Boltzmann equation is $-\mathcal E v^*_zf'=-\delta f/\tau^*$, with $f$ the Fermi function. Thus $\delta f=\mathcal E\tau^*v_z^*f'$. Scattering back into the state $k$ is proportional to $\sum_{k'}Z_{k'}\delta f_{k'}$. This vanishes when $V$ is even in $k$, since $\delta f$ is then odd. The current $-2\sum_kv_z^*\delta f$, the 2 counting spins, yields

$$\sigma=2\int\frac{dS}{(2\pi)^3}\frac{(v^*_z)^2\tau^*}{v^*}
=2\int\frac{dS}{(2\pi)^3}\cos^2\theta\;v^*\tau^* ,$$

where $\theta$ is the angle between the velocity and the field. Since $v^*\tau^*=v\tau$ at every point of the Fermi surface, $\sigma$ is the bare conductivity. The mean free path has not changed.

The cancellation even survives a $\lambda$ that varies over the surface. Let $\lambda(\theta)=1.5\,(0.5+1.5\cos^2\theta)$ on a spherical Fermi surface; its average is 1.5. Diagonalizing the three-level Hamiltonian gives slowing factors $v/v^*$ from 1.76 to 3.98 among the directions sampled. The resistivity computed from the eigenstates, divided by the bare one, is 1.000000. The self-energy here depends on direction, but it vanishes at $E=0$ for every direction. The Fermi surface therefore stays in place and the velocity stays normal to it.

## The general statement

The local levels were static, whereas phonons have their own dynamics and also cause real scattering. Let the electron have a retarded self-energy $\Sigma(\omega)$ that depends on energy but not on momentum, and write

$$\Gamma(\omega)=-\mathrm{Im}\,\Sigma(\omega),\qquad \frac1\tau=2\Gamma(0),\qquad \lambda=-\left.\frac{d\,\mathrm{Re}\,\Sigma}{d\omega}\right|_{\omega=0,\,T=0}.$$

Let $N$ be the bare density of states for both spins. For isotropic scattering and a band whose $Nv^2$ is constant over the energies involved,

$$\boxed{\;\sigma=\frac{Nv^2}{3}\int d\omega\,\left(-f'(\omega)\right)\frac{1}{2\Gamma(\omega)}\;}$$

The real part of $\Sigma$, and with it the mass enhancement, is absent. Phonons affect the dc resistivity through $\Gamma$.

## Proof

**Absorbed power.** The propagator is $G=1/(\omega-\varepsilon-\Sigma)$, and the spectral function $A=-\mathrm{Im}\,G/\pi$ is the probability density for finding energy $\omega$ in the band state $\varepsilon$:

$$A(\varepsilon,\omega)=\frac1\pi\frac{\Gamma(\omega)}{[x(\omega)-\varepsilon]^2+\Gamma(\omega)^2},\qquad x(\omega)=\omega-\mathrm{Re}\,\Sigma(\omega).$$

A field $\mathcal E\cos\Omega t$ corresponds to a vector potential of amplitude $\mathcal E/\Omega$, which couples to the velocity. Each of its two rotating parts has amplitude $\mathcal E/2\Omega$. The golden rule for taking an electron out at $\omega$ and putting it back at $\omega+\Omega$ in the same band state, minus the reverse process, gives the net rate

$$R=2\pi\left(\frac{\mathcal E}{2\Omega}\right)^2\sum_kv_x^2\int d\omega\,[f(\omega)-f(\omega+\Omega)]A(\varepsilon_k,\omega)A(\varepsilon_k,\omega+\Omega).$$

The sum covers both spins, per unit volume, and $x$ is now the field direction. The occupation factor follows from $f_1(1-f_2)-f_2(1-f_1)=f_1-f_2$. Equating the power $\Omega R$ to $\tfrac12\sigma_1\mathcal E^2$, with $\sigma_1=\mathrm{Re}\,\sigma$, gives

$$\sigma_1(\Omega)=\frac{\pi}{\Omega}\sum_kv_x^2\int d\omega\,[f(\omega)-f(\omega+\Omega)]A(\varepsilon_k,\omega)A(\varepsilon_k,\omega+\Omega).$$

Using a product of two spectral functions treats the added electron and the hole as independent. The leading correction lets them exchange a phonon or scatter from the same impurity. For a momentum-independent interaction it contains $\sum_{k'}v_{k'}G(k',\omega')G(k',\omega'+\Omega)$. The propagators are even in $k'$ and the velocity is odd, so the sum is zero. What remains neglected are crossed processes. For phonons at low temperature they are small in $\lambda\omega_D/E_F$, with $\omega_D$ the Debye energy. For impurities, and for thermal phonons at $T\gg\omega_D$, they are small in the scattering rate divided by $E_F$, which is about 0.03 in the 300 K example below.

**The dc limit.** As $\Omega\to0$, the bracket divided by $\Omega$ becomes $-f'(\omega)$. With $\Phi(\varepsilon)=N(\varepsilon)v(\varepsilon)^2/3$, the sum over states turns into an integral:

$$\sigma=\pi\int d\omega\,(-f')\int d\varepsilon\,\Phi(\varepsilon)A(\varepsilon,\omega)^2 .$$

For constant $\Phi$, shift to $u=\varepsilon-x(\omega)$. The real part of $\Sigma$ enters through $x$ alone, so it disappears. Then set $u=\Gamma\tan\vartheta$:

$$\int d\varepsilon\,A^2=\frac{\Gamma^2}{\pi^2}\int\frac{du}{(u^2+\Gamma^2)^2}
=\frac{1}{\pi^2\Gamma}\int_{-\pi/2}^{\pi/2}\cos^2\vartheta\,d\vartheta=\frac1{2\pi\Gamma}.$$

Inserting this gives the boxed result.

**No mass hidden in $\Gamma$.** The same shift gives $\int d\varepsilon\,A=1$, so the density of final band states at a given energy is $N_1=N/2$ per spin, however strong the dressing. Impurities contribute $2\Gamma_{\rm imp}=2\pi n_iU^2N_1$, the bare rate.

For phonons, let $\alpha^2F(\Omega)$ be $N_1$ times the squared coupling, resolved in phonon energy $\Omega$, and let $n(\Omega)$ be the Bose function. The decay rate of the propagator adds the rates at which an electron leaves and a hole is filled. For a final energy $\omega-\Omega$ the two give

$$(1-f)(1+n)+fn=1+n-f(\omega-\Omega)=n+f(\Omega-\omega).$$

For a final energy $\omega+\Omega$ they give $(1-f)n+f(1+n)=n+f(\Omega+\omega)$. Therefore

$$\Gamma_{\rm ph}(\omega)=\pi\int d\Omega\,\alpha^2F(\Omega)\,[2n(\Omega)+f(\Omega+\omega)+f(\Omega-\omega)].$$

**The link to $\lambda$.** Causality ties the two parts of $\Sigma$ together. Differentiating $\mathrm{Re}\,\Sigma(\omega)=-\frac1\pi P\!\int d\omega'\,\Gamma(\omega')/(\omega'-\omega)$ at $\omega=0$, with the zero-temperature $\Gamma_{\rm ph}=\pi\int_0^{|\omega|}\alpha^2F\,d\Omega$, gives

$$\lambda=\frac2\pi\int_0^\infty\frac{\Gamma_{\rm ph}(\omega')}{\omega'^2}d\omega'
=2\int d\Omega\,\alpha^2F\int_\Omega^\infty\frac{d\omega'}{\omega'^2}=2\int d\Omega\,\frac{\alpha^2F(\Omega)}{\Omega}.$$

The constant impurity rate does not contribute.

## The same result in quasiparticle language

Near the Fermi level, $\Sigma\simeq-\lambda\omega-i\Gamma$. Dividing numerator and denominator of $G$ by $1+\lambda=1/Z$,

$$G\simeq\frac{1}{(1+\lambda)\omega-\varepsilon+i\Gamma}=\frac{Z}{\omega-Z\varepsilon+iZ\Gamma}.$$

The peak lies at $Z\varepsilon$ and has full width $2Z\Gamma$. So $v^*=Zv$ and $1/\tau^*=Z/\tau$, while counting peaks per unit energy gives $N^*=N/Z$. The product is

$$N^*v^{*2}\tau^*=\frac NZ\,Z^2v^2\,\frac\tau Z=Nv^2\tau .$$

In Drude form, $m^*/\tau^*=m/\tau$. Either pair gives the right resistivity; $m^*$ with $\tau$ does not.

## A wire at 2 K

Take free electrons with Fermi energy $E_F=9$ eV, $\lambda=1.5$, $\alpha^2F=\lambda(\Omega/\omega_D)^2$ up to $\omega_D=0.008$ eV, and an impurity rate $\hbar/\tau=0.002$ eV. This spectrum satisfies $2\int\alpha^2F\,d\Omega/\Omega=\lambda$.

The density is 0.1226 Å$^{-3}$, or $1.226\times10^{29}$ m$^{-3}$, and the lifetime is $6.582\times10^{-16}/0.002=3.29\times10^{-13}$ s. In SI units,

$$\rho=\frac{m_e}{ne^2\tau}=\frac{9.109\times10^{-31}}{(1.226\times10^{29})(1.602\times10^{-19})^2(3.29\times10^{-13})}\simeq8.8\times10^{-10}\ \Omega\,\mathrm m,$$

which is 0.088 µΩ cm. The dressed-mass argument would predict 0.220 µΩ cm. Evaluating the double integral for $\sigma$ with the full phonon self-energy and the free-electron band gives 0.0884 µΩ cm. Deleting $\mathrm{Re}\,\Sigma$ leaves all printed digits unchanged. That deletion violates causality and serves as a diagnostic; the physical comparison is to switch the phonons off altogether at fixed impurity potential, which gives 0.0879 µΩ cm. The difference of 0.54 percent is real phonon scattering.

The dressing itself is large. The spectral peaks disperse with $v^*/v=0.397$, and the peak width is 0.000797 eV against a total bare rate of 0.002006 eV, so $\tau^*/\tau=2.52$. With $N^*/N=v/v^*$, the product of the three factors reduces to $0.3968\times2.5186\simeq0.999$. The mean free path is 5837 Å from bare quantities and 5834 Å from dressed ones, about 0.58 µm.

## Where the mass appears

At low but finite frequency the two Lorentzians in $\sigma_1$ have centres $(1+\lambda)\Omega$ apart. Two Lorentzians of half-width $\Gamma$ overlap as one of half-width $2\Gamma$, and $\int d\omega\,[f(\omega)-f(\omega+\Omega)]=\Omega$. For constant $\Gamma$,

$$\sigma_1(\Omega)=\Phi\,\frac{2\Gamma}{(1+\lambda)^2\Omega^2+4\Gamma^2}=\frac{\Phi\tau}{1+(\Omega\tau^*)^2}.$$

The height at $\Omega=0$ contains no $\lambda$; the half-width is $1/\tau^*$. The area under this peak, $(\pi/2)\Phi/(1+\lambda)$, is reduced by the mass factor. For the wire, the computed half-width is 0.000794 eV, close to $0.002006/2.5=0.00080$ eV and far from the bare rate. The formula requires $\Omega\ll\omega_D$, where $\Sigma$ is still linear.

## Room temperature: coupling without mass

When $T\gg\omega_D$, $2n\simeq2T/\Omega$ dominates $\Gamma_{\rm ph}$, and

$$2\Gamma_{\rm ph}\simeq2\pi\cdot2T\int d\Omega\,\frac{\alpha^2F}{\Omega}=2\pi\lambda T .$$

The resistivity is then proportional to $\lambda$, not to $\lambda(1+\lambda)$. At 300 K the phonon rate is 0.2436 eV. Adding the impurity rate and scaling the phonon-free value gives $0.0879\times0.2456/0.0020\simeq10.8$ µΩ cm. The full integral gives 10.76 µΩ cm, again the same without $\mathrm{Re}\,\Sigma$.

The small deficit can be derived. To next order $2n=2T/\Omega-1+\Omega/6T$, and the two Fermi functions sum to $1+2\Omega f'(\omega)$. The thermal average of $f'$ is $-\int f'^2d\omega=-1/6T$, so the bracket in $\Gamma_{\rm ph}$ changes on average by $\Omega/6T-\Omega/3T=-\Omega/6T$. Relative to the leading term, after integration over $\alpha^2F$, this is $-\omega_D^2/24T^2$. With $T=0.0259$ eV it amounts to $-0.4$ percent, as found.

The mass enhancement has also faded. The large term $2n$ does not depend on $\omega$ and so gives no slope in $\mathrm{Re}\,\Sigma$. The first $\omega$-dependent term is $2\Omega f'(\omega)$, whose contribution to the slope scales as $\lambda\omega_D^2/T^2$. The computed value of $-d\,\mathrm{Re}\,\Sigma/d\omega$ at $\omega=0$ falls from 1.51 at 2 K to 0.03 at 300 K.

## When a mass does count

A static band mass $M$ behaves differently. At fixed Fermi momentum and impurity potential, $v\propto1/M$ and $N\propto M$. The states keep full band weight, $Z=1$, so $1/\tau\propto N\propto M$ and $\rho=M/(n\tau)\propto M^2$. For $M=2.5$ the resistivity rises by a factor of 6.25. This holds for weak impurities, to which the golden rule applies; for strong ones the scattering rate is no longer proportional to $N$, and the factor is different.

A momentum-dependent self-energy mixes the two cases. Differentiating the pole condition $\omega=\varepsilon_k+\Sigma(k,\omega)$ gives $v^*=Z(v+\partial_k\Sigma)$. The extra term is not cancelled by $Z$, and the current vertex changes as well, so the proof above no longer applies.

A narrow band, over which $\Phi$ is not constant, can also spoil the cancellation. For free electrons $\Phi\propto(1+\varepsilon/E_F)^{3/2}$. Hold $\Gamma(\omega)$ and the chemical potential fixed, to see the effect of $\Phi$ alone. The term linear in $x(\omega)$ averages to zero, because $x$ is odd and $\Gamma$ even in $\omega$. The quadratic term gives a relative correction $\tfrac38(\langle x^2\rangle+\Gamma^2)/E_F^2$, to leading order, where $x\simeq(1+\lambda)\omega$ at low temperature. Through $\Phi$ alone the mass would thus enter at order $[(1+\lambda)T/E_F]^2$. This is not the net correction, because the energy dependence of $N$ also changes $\Gamma(\omega)$. For contact impurities $\Gamma\propto N$, so $\Phi/\Gamma$ is linear in energy and the quadratic term in $x$ cancels completely. At fixed density the chemical potential shifts as well, again at second order in $T/E_F$. For free electrons without phonons this shift leaves a net relative change of $-\frac{\pi^2}{12}(T/E_F)^2$ in $\sigma$, opposite in sign to the effect of $\Phi$ alone. All of them are negligible for this wire. The expansion itself fails when $T$ approaches $E_F/(1+\lambda)$ with $\Sigma$ still linear at that temperature.

## The model beside a real wire

The parameters are rough typical values for an annealed wire of a strongly coupled sp metal. The resistivity ratio between 300 K and 2 K, about 120, describes a fairly pure sample. Such a metal would superconduct: the McMillan formula in its Allen–Dynes form, which uses the logarithmic average phonon energy, gives an estimate of 6.4 K with a Coulomb pseudopotential of 0.10. The estimated critical field is 0.07 T and the clean-limit Ginzburg–Landau parameter 0.15. Impurities raise the latter to about 0.18, still well inside the type-I range, so a field of 0.1 T restores the normal state. In that field $\omega_c\tau=0.006$, and magnetoresistance, of second order in this number, is negligible. Relative to the resistivity, diffuse surface scattering in a 1 mm wire adds about $4\times10^{-4}$. The Migdal parameter $\lambda\omega_D/E_F$ is $1.3\times10^{-3}$, and the simple estimate $T^2/E_F$ puts the electron–electron rate at order $10^{-6}$ of the total rate. Phonon exchange between the electrons can raise this to a few times $10^{-5}$, which is still negligible.

The assumption that real wires break most clearly is isotropic scattering. Cold phonons deflect electrons through small angles and relax the current less than the model says, but at 2 K this concerns a part that is 0.54 percent of the resistivity. At 300 K, $\lambda$ in the scattering rate must be replaced by a transport average, and the phonon resistivity changes in that proportion. A real band structure also changes $\Phi$: halving it at fixed scattering rate would double 10.8 to about 22 µΩ cm. The absolute resistivity is therefore much less certain than the cancellation. The remaining values are in the numerical output.

## Computed results

```
Fermi energy: 9.0 eV
lambda: 1.50
Debye energy: 0.0080 eV
impurity rate hbar/tau: 0.0020 eV
low temperature: 2 K
high temperature: 300 K
electron density: 0.1226 1/angstrom^3
bare Fermi speed: 17.79 angstrom/fs
slope -dReS/dw at 2 K: 1.5128
slope -dReS/dw at 300 K: 0.0302
-- quasiparticles at 2 K, from the spectral function
v*/v: 0.3968
N*/N: 2.5199
total bare rate hbar/tau: 0.002006 eV
peak width hbar/tau*: 0.000797 eV
tau*/tau: 2.5186
N* v*^2 tau* / (N v^2 tau): 0.9995
bare mean free path: 5837 angstrom
dressed mean free path: 5834 angstrom
-- resistivity at 2 K
full self-energy: 0.08841 microohm cm
Re S removed: 0.08841 microohm cm
no phonons at all: 0.08794 microohm cm
naive, times 1+lambda: 0.21984 microohm cm
phonon part: 0.54 percent
-- resistivity at 300 K
phonon rate 2 pi lambda kT: 0.2436 eV
full self-energy: 10.757 microohm cm
Re S removed: 10.757 microohm cm
high-temperature law: 10.801 microohm cm
-- where a mass does show
Drude half-width at 2 K: 0.000794 eV
smallest v/v*, explicit Hamiltonian: 1.759
largest v/v*, explicit Hamiltonian: 3.978
its resistivity, dressed/bare: 1.000000
resistivity ratio, band mass 2.5: 6.250
-- neglected effects
Coulomb pseudopotential: 0.10
McMillan critical temperature: 6.4 K
critical field at 0 K: 0.070 T
Ginzburg-Landau parameter: 0.15
applied field: 0.1 T
cyclotron frequency times tau: 0.0058
wire diameter: 1.0 mm
surface scattering, relative: 4.4e-04
Migdal parameter: 1.3e-03
electron-electron rate, relative: 1.6e-06
```
